# Internal-field enhancement of donor diffusion at twice the intrinsic density: a program that tests the result

```python
"""Internal-field enhancement of donor diffusion.

Result under test: J = -h D dN/dx, h = 1 + N / sqrt(N^2 + 4 ni^2),
so h = 1 + 1/sqrt(2) when N = 2 ni.
N: ionized donor concentration, ni: intrinsic density, n: electron density,
D: donor diffusivity at the local Fermi level, u: potential in units of kT/q.
Profile: N(x) = 2 ni [1 - 0.75 tanh(x/l)], evaluated at x = 0.
Pairs of charge z have concentration proportional to N (n/ni)^(1-z).
"""
import numpy as np
from scipy import constants as const
from scipy.linalg import solve_banded
from scipy.optimize import brentq

temperature = 1300.0          # K
ni = 1.0e19                   # cm^-3
doping_ratio = 2.0            # N/ni at x = 0
permittivity = 12.0           # relative
diffusivity = 1.0e-14         # cm^2/s
profile_nm = 100.0            # profile length l

thermal_voltage = const.k * temperature / const.e
debye_nm = 1e9 * np.sqrt(permittivity * const.epsilon_0 * thermal_voltage
                         / (const.e * ni * 1e6))


def enhancement(ratio):
    """Derived closed formula, ratio = N/ni."""
    return 1.0 + ratio / np.sqrt(ratio**2 + 4.0)


def neutral_electrons(ratio):
    """n/ni from a numerical root of the neutrality condition."""
    return brentq(lambda y: y - 1.0 / y - ratio, 1.0, ratio + 2.0,
                  xtol=1e-14)


def profile(x, length):
    """N/ni at position x."""
    return doping_ratio * (1.0 - 0.75 * np.tanh(x / length))


def poisson_centre(length):
    """Solve Poisson's equation; return flux enhancement and du/dx at x=0."""
    half_width = 8.0 * length + 20.0 * debye_nm
    x = np.linspace(-half_width, half_width, 8001)
    step = x[1] - x[0]
    doping = profile(x, length)
    u = np.arcsinh(doping / 2.0)          # starting guess and end values
    a = (debye_nm / step)**2
    for _ in range(50):
        residual = (a * (u[2:] - 2.0 * u[1:-1] + u[:-2])
                    - 2.0 * np.sinh(u[1:-1]) + doping[1:-1])
        bands = np.zeros((3, len(x) - 2))
        bands[0, 1:] = a
        bands[1] = -2.0 * a - 2.0 * np.cosh(u[1:-1])
        bands[2, :-1] = a
        change = solve_banded((1, 1), bands, -residual)
        u[1:-1] += change
        if np.max(np.abs(change)) < 1e-10:
            break
    else:
        raise RuntimeError("Poisson iteration did not converge")
    mid = len(x) // 2
    u_slope = (u[mid + 1] - u[mid - 1]) / (2.0 * step)
    doping_slope = (doping[mid + 1] - doping[mid - 1]) / (2.0 * step)
    return 1.0 + doping[mid] * u_slope / doping_slope, u_slope


def pair_flux_factor(charge):
    """Pair flux per donor gradient, relative to intrinsic material."""
    dx = 1e-3 * profile_nm
    left, centre, right = (profile(s, profile_nm) for s in (-dx, 0.0, dx))
    n_left, n_centre, n_right = map(neutral_electrons, (left, centre, right))
    pair_left = left * n_left**(1 - charge)
    pair_centre = centre * n_centre**(1 - charge)
    pair_right = right * n_right**(1 - charge)
    scaled_field = -(np.log(n_right) - np.log(n_left)) / (2.0 * dx)
    flux = (-(pair_right - pair_left) / (2.0 * dx)
            + charge * pair_centre * scaled_field)
    return flux / (-(right - left) / (2.0 * dx))


h = enhancement(doping_ratio)
n_ratio = neutral_electrons(doping_ratio)

# Closed formula against differentiated numerical roots
doping_table = []
for ratio in (0.01, 0.1, 1.0, 2.0, 10.0, 100.0):
    d = 1e-4 * ratio
    log_slope = (np.log(neutral_electrons(ratio + d))
                 - np.log(neutral_electrons(ratio - d))) / (2.0 * d)
    numerical = 1.0 + ratio * log_slope
    assert abs(numerical - enhancement(ratio)) < 1e-6
    doping_table.append((ratio, numerical))
assert abs(n_ratio - (1.0 + np.sqrt(2.0))) < 1e-12
assert abs(doping_table[3][1] - (1.0 + 1.0 / np.sqrt(2.0))) < 1e-6

# Neutrality against the full Poisson equation
lengths = (200.0, 100.0, 30.0, 10.0, 3.0)
poisson = {length: poisson_centre(length) for length in lengths}
assert abs(poisson[100.0][0] - h) < 1e-3
error_ratio = (poisson[100.0][0] - h) / (poisson[200.0][0] - h)
assert 3.8 < error_ratio < 4.2            # inverse-square law
assert 1.0 < poisson[3.0][0] < h - 0.05   # neutrality fails here

# Pair diffusion: same h for every pair charge
pair_factors = {z: pair_flux_factor(z) for z in (1, 0, -1)}
for z, factor in pair_factors.items():
    assert abs(factor / n_ratio**(1 - z) - h) < 1e-5

# Worked example in cm units
donors = doping_ratio * ni
gradient = -0.75 * donors / (profile_nm * 1e-7)
electrons = n_ratio * ni
field = -thermal_voltage * gradient / np.sqrt(donors**2 + 4.0 * ni**2)
field_poisson = -thermal_voltage * poisson[profile_nm][1] * 1e7
assert field > 0 and abs(field_poisson / field - 1.0) < 2e-3
mobility = diffusivity / thermal_voltage
diffusion_flux = -diffusivity * gradient
drift_flux = mobility * donors * field_poisson
total_flux = diffusion_flux + drift_flux
assert abs(total_flux / diffusion_flux - h) < 1e-3

print(f"Temperature: {temperature:.0f} K")
print(f"Thermal voltage kT/q: {thermal_voltage:.5f} V")
print(f"Intrinsic density ni: {ni:.3e} cm^-3")
print(f"Donor concentration N: {donors:.3e} cm^-3")
print(f"Relative permittivity: {permittivity:.1f}")
print(f"Diffusivity D: {diffusivity:.3e} cm^2/s")
print(f"Profile length l: {profile_nm:.1f} nm")
print(f"Intrinsic Debye length L (ni only): {debye_nm:.3f} nm")
print(f"Electron density ratio n/ni: {n_ratio:.5f}")
print(f"Electron density n: {electrons:.4e} cm^-3")
print(f"Hole density p: {ni / n_ratio:.4e} cm^-3")
print(f"Enhancement h, formula: {h:.5f}")
print("Enhancement from numerical neutrality roots:")
for ratio, value in doping_table:
    print(f"  N/ni = {ratio:g}: h = {value:.5f}")
print("Enhancement from Poisson's equation at N = 2 ni:")
for length in lengths:
    print(f"  l = {length:.0f} nm: h = {poisson[length][0]:.5f}")
print(f"Deviation ratio, l = 100 to 200 nm: {error_ratio:.3f}")
print(f"Donor gradient at x = 0: {gradient:.4e} cm^-4")
print(f"Field, neutrality: {field:.1f} V/cm")
print(f"Field, Poisson: {field_poisson:.1f} V/cm")
print(f"Donor mobility: {mobility:.4e} cm^2/(V s)")
print(f"Diffusion flux: {diffusion_flux:.4e} cm^-2 s^-1")
print(f"Drift flux (Poisson field): {drift_flux:.4e} cm^-2 s^-1")
print(f"Total flux (Poisson field): {total_flux:.4e} cm^-2 s^-1")
print(f"Total/diffusion flux: {total_flux / diffusion_flux:.5f}")
print("Pair flux per donor gradient, relative to intrinsic:")
for z, factor in pair_factors.items():
    print(f"  z = {z:+d}: total {factor:.4f}, "
          f"Fermi-level part {n_ratio**(1 - z):.4f}, "
          f"quotient {factor / n_ratio**(1 - z):.5f}")
print("all good")
```

It prints:

```
Temperature: 1300 K
Thermal voltage kT/q: 0.11203 V
Intrinsic density ni: 1.000e+19 cm^-3
Donor concentration N: 2.000e+19 cm^-3
Relative permittivity: 12.0
Diffusivity D: 1.000e-14 cm^2/s
Profile length l: 100.0 nm
Intrinsic Debye length L (ni only): 2.726 nm
Electron density ratio n/ni: 2.41421
Electron density n: 2.4142e+19 cm^-3
Hole density p: 4.1421e+18 cm^-3
Enhancement h, formula: 1.70711
Enhancement from numerical neutrality roots:
  N/ni = 0.01: h = 1.00500
  N/ni = 0.1: h = 1.04994
  N/ni = 1: h = 1.44721
  N/ni = 2: h = 1.70711
  N/ni = 10: h = 1.98058
  N/ni = 100: h = 1.99980
Enhancement from Poisson's equation at N = 2 ni:
  l = 200 nm: h = 1.70703
  l = 100 nm: h = 1.70679
  l = 30 nm: h = 1.70360
  l = 10 nm: h = 1.67841
  l = 3 nm: h = 1.53665
Deviation ratio, l = 100 to 200 nm: 4.000
Donor gradient at x = 0: -1.5000e+24 cm^-4
Field, neutrality: 5941.0 V/cm
Field, Poisson: 5938.4 V/cm
Donor mobility: 8.9266e-14 cm^2/(V s)
Diffusion flux: 1.5000e+10 cm^-2 s^-1
Drift flux (Poisson field): 1.0602e+10 cm^-2 s^-1
Total flux (Poisson field): 2.5602e+10 cm^-2 s^-1
Total/diffusion flux: 1.70679
Pair flux per donor gradient, relative to intrinsic:
  z = +1: total 1.7071, Fermi-level part 1.0000, quotient 1.70711
  z = +0: total 4.1213, Fermi-level part 2.4142, quotient 1.70711
  z = -1: total 9.9497, Fermi-level part 5.8284, quotient 1.70711
all good
```
